# Density difference of the two Rashba branches in an electron gas

Spin-orbit coupling can divide the electrons in a transistor channel, of total areal density $n$, unequally between two spin branches. Giving $n/2$ to each branch is a good approximation if they are nearly equally filled. It is useless for finding the spin-orbit coupling from the branch densities, because the information then lies in their difference. The formula derived here gives that difference, and its derivation shows the density below which the formula may not be used.

## The model and its two branches

The electrons occupy one subband with a parabolic, isotropic mass $m$. There is no magnetic field, the temperature is zero and interactions are left out. The Hamiltonian is

$$H=\frac{p^2}{2m}+\frac{\alpha}{\hbar}\left(\sigma_x p_y-\sigma_y p_x\right),\qquad \alpha>0. \tag{1}$$

The Rashba coefficient $\alpha$ has the dimension of energy times length. For negative $\alpha$ the energies below depend on $|\alpha|$ alone, so $\alpha$ is replaced by $|\alpha|$ throughout.

The algebra uses atomic units, $\hbar=m_e=e=1$, with $m$ in electron masses. On a plane wave of wavevector $\mathbf k$, the momentum operator becomes the number $\mathbf k$, and (1) becomes the matrix

$$H(\mathbf k)=\frac{k^2}{2m}+\alpha M,\qquad
M=\begin{pmatrix}0&k_y+ik_x\\ k_y-ik_x&0\end{pmatrix}. \tag{2}$$

The product of the off-diagonal elements is $(k_y+ik_x)(k_y-ik_x)=k^2$, so $M^2=k^2$ times the unit matrix. The eigenvalues of $M$ can therefore only be $k$ or $-k$. Since its trace is zero, one of each occurs:

$$E_\pm(k)=\frac{k^2}{2m}\pm\alpha k. \tag{3}$$

The upper sign is the upper branch. With the wavevector

$$q=m\alpha, \tag{4}$$

completing the square in (3) gives

$$E_\pm(k)=\frac{(k\pm q)^2-q^2}{2m}. \tag{5}$$

The upper branch starts at $E=0$ and rises with $k$. The lower branch first falls to $-q^2/2m$ at $k=q$, then rises.

The branches are not "spin up" and "spin down". The matrix $M$ is $2k$ times the spin component along the in-plane vector $(k_y,-k_x)$, since in these units the spin is half the vector of Pauli matrices. This vector reverses when $\mathbf k$ does, so within one branch the spins at $\mathbf k$ and $-\mathbf k$ are opposite. Unequal filling of the branches thus produces no net spin in this equilibrium state.

## Fermi circles and densities

All states with energy below the Fermi energy $E_F$ are filled. From (5), the condition $E_\pm=E_F$ reads

$$(k\pm q)^2=K^2,\qquad K=\sqrt{q^2+2mE_F}. \tag{6}$$

The upper branch is occupied if and only if $E_F>0$, since its lowest energy is zero. Then $K>q$. For the upper branch, (6) has the roots $-q+K$ and $-q-K$, of which the first alone is positive. For the lower branch the roots are $q+K$ and $q-K$, and again the first alone is positive. Each branch therefore has one Fermi circle, with radius

$$k_+=K-q,\qquad k_-=K+q. \tag{7}$$

The radii differ by $2q$ whatever the Fermi energy, as long as it is positive.

In a large area $A$ with periodic boundary conditions, the allowed wavevectors have density $A/(2\pi)^2$ in the $\mathbf k$ plane. Each of them carries one state of each branch. The spin has already been counted in forming the branches, so no further factor of two enters:

$$n_\pm=\frac{\pi k_\pm^2}{(2\pi)^2}=\frac{k_\pm^2}{4\pi}. \tag{8}$$

The total density follows from (7) and (8). The cross terms cancel in the sum:

$$n=n_++n_-=\frac{(K-q)^2+(K+q)^2}{4\pi}=\frac{K^2+q^2}{2\pi}. \tag{9}$$

Solving for $K$, which is positive, gives

$$K=\sqrt{2\pi n-q^2}. \tag{10}$$

In the difference the squares cancel and the cross terms add:

$$n_--n_+=\frac{(K+q)^2-(K-q)^2}{4\pi}=\frac{4Kq}{4\pi}=\frac{qK}{\pi}. \tag{11}$$

This has a direct geometrical meaning. The excess electrons fill a ring of mean circumference $2\pi K$ and width $2q$, whose area $4\pi qK$ is divided by $(2\pi)^2$.

Inserting (10) into (11), and restoring $\hbar$, completes the derivation. In (1), $\hbar^2/m$ has the dimension of energy times length squared, so the inverse length built from $m$ and $\alpha$ is $q=m\alpha/\hbar^2$. Hence

$$\boxed{\,n_--n_+=\frac{m\alpha}{\pi\hbar^2}\sqrt{2\pi n-\left(\frac{m\alpha}{\hbar^2}\right)^2}\,} \tag{12}$$

The lower branch holds the excess.

## Where the formula stops

The Fermi energy follows from (6) and (10), again in atomic units:

$$E_F=\frac{K^2-q^2}{2m}=\frac{\pi n-q^2}{m}. \tag{13}$$

Both branches are occupied when this is positive, which requires

$$n>\frac{q^2}{\pi}. \tag{14}$$

A real square root in (12) is a weaker requirement, $n\ge q^2/2\pi$, and does not guarantee a correct answer. For $-q^2/2m<E_F\le 0$ the upper branch is empty. In the lower branch the filled states satisfy $|k-q|<K$ with $K\le q$, which is a ring between the radii $q-K$ and $q+K$. Its density is

$$n=n_-=\frac{(q+K)^2-(q-K)^2}{4\pi}=\frac{qK}{\pi}. \tag{15}$$

The difference is now $n$ itself. Equation (11) still holds in form, but (10) does not: in the ring $K=\pi n/q$.

The error made by using (12) there can be found by comparing squares. The square of the true difference, minus that of the formula, is

$$n^2-\frac{q^2}{\pi^2}\left(2\pi n-q^2\right)
=\left(n-\frac{q^2}{\pi}\right)^2\ge 0. \tag{16}$$

Below the threshold the formula is too small wherever it is real. At the threshold $n=q^2/\pi$ it gives $n$, as it must when the upper branch has just emptied. The slopes agree there too. Differentiating (12) gives $q/\sqrt{2\pi n-q^2}$, which equals 1 at the threshold, the same as the slope of $n$. The curve therefore joins smoothly, and nothing in its shape warns that its range has ended.

A strong coupling makes these statements visible. Take $m=1$ and $\alpha=0.7$ in atomic units, so that $q=0.7$. The matrix (2) was diagonalized on a square momentum grid of spacing 0.002, and the states below $E_F$ were counted.

- At $E_F=0.30$ the count gives $n_-=0.24205$ and $n_+=0.00942$. The difference is 0.23263, and (12) with the counted total gives 0.23263.
- At $E_F=0$ the upper branch is empty and the counted density is 0.15597, equal to $q^2/\pi$ at this precision.
- At $E_F=-0.15$ the counted difference is 0.09713 (the last digit is limited by the grid; (15) gives 0.09712), while (12) gives 0.07727, which is 20% below the count.

## Weak coupling and the inverse problem

When $q^2\ll 2\pi n$, the second term under the root is small. Dividing (12) by $n$ and expanding the root gives

$$\frac{n_--n_+}{n}=q\sqrt{\frac{2}{\pi n}}\left(1-\frac{q^2}{4\pi n}+\dots\right). \tag{17}$$

At fixed $m$ and $\alpha$ the absolute difference grows as $\sqrt n$, while the relative difference falls as $1/\sqrt n$.

The leading term can be found for a more general weak splitting, which will be needed below. Let $E_0(k)$ be the energy without spin-orbit coupling, $k_F=\sqrt{2\pi n}$ its Fermi radius and $\Delta$ the energy separation of the branches at $k_F$. To first order in $\Delta$ the two Fermi circles are separated by $\Delta/E_0'(k_F)$, where the prime is a derivative with respect to $k$. The ring between them has circumference $2\pi k_F$, so

$$n_--n_+\approx\frac{2\pi k_F}{(2\pi)^2}\,\frac{\Delta}{E_0'(k_F)}
=\frac{k_F\,\Delta}{2\pi E_0'(k_F)}. \tag{18}$$

For the Rashba model $\Delta=2\alpha k_F$ and $E_0'=k_F/m$, and (18) becomes $m\alpha k_F/\pi$, the leading term of (12).

The formula can also be turned round. From (8), $k_\pm=2\sqrt{\pi n_\pm}$, and from (7), $q=(k_--k_+)/2$. Therefore

$$q=\sqrt{\pi}\left(\sqrt{n_-}-\sqrt{n_+}\right),\qquad \alpha=\frac{\hbar^2 q}{m}. \tag{19}$$

This holds without a weak-coupling expansion, provided both branches are occupied. It shows that two branch densities determine $q$; the mass must be known separately before $\alpha$ follows.

## A gallium nitride channel

The example has rough typical values for the electron gas at an AlGaN/GaN interface: $m=0.20$ electron masses, $n=0.10\ \mathrm{nm^{-2}}$ and $\alpha=6.0\times10^{-4}\ \mathrm{eV\,nm}$. The last is the least certain. All electrons are assigned to the lowest subband, which is only approximately true at this density, as discussed under "Other subbands" below. With $\hbar^2/m=0.38100\ \mathrm{eV\,nm^2}$,

$$q=\frac{6.0\times10^{-4}}{0.38100}\ \mathrm{nm^{-1}}=1.575\times10^{-3}\ \mathrm{nm^{-1}}.$$

The threshold density $q^2/\pi$ is $7.9\times10^{-7}\ \mathrm{nm^{-2}}$, about five orders of magnitude below $n$. Both branches are occupied, and the weak-coupling limit applies. The mean Fermi radius is

$$K=\sqrt{2\pi(0.10)-(1.575\times10^{-3})^2}\ \mathrm{nm^{-1}}=0.7927\ \mathrm{nm^{-1}},$$

and the density difference is

$$n_--n_+=\frac{(1.575\times10^{-3})(0.7927)}{\pi}\ \mathrm{nm^{-2}}
=3.97\times10^{-4}\ \mathrm{nm^{-2}}.$$

Since $1\ \mathrm{nm^{-2}}=10^{14}\ \mathrm{cm^{-2}}$, this is $3.97\times10^{10}\ \mathrm{cm^{-2}}$, or 0.40% of the total. The branch densities are 0.050199 and $0.049801\ \mathrm{nm^{-2}}$. Assigning $n/2$ to each branch is thus wrong by 0.4% of $n/2$ in this model.

The inverse problem is far less forgiving. An error of 0.1% in $n_-$ alone is $5.0\times10^{-5}\ \mathrm{nm^{-2}}$, which is 13% of the difference. In the weak-coupling limit, $q$ and hence $\alpha$ are wrong by the same 13%.

## What the real channel changes

**Cubic spin-orbit coupling.** Wurtzite crystals allow a term that replaces $\alpha k$ by $\alpha k-\gamma k^3$. Its sign relative to the linear term is here chosen to reduce the splitting. Then $\Delta=2k_F(\alpha-\gamma k_F^2)$, and (18) changes the difference by the fraction $-2\pi n\gamma/\alpha$. For a rough $\gamma=3.0\times10^{-4}\ \mathrm{eV\,nm^3}$ this is $-31\%$. With the opposite sign the leading-order change would be $+31\%$. If $\alpha$ was instead obtained from the splitting at this same Fermi radius, the cubic term is already contained in it and must not be added again.

**Nonparabolicity.** A simple description of the band is $E_0(1+E_0/E_g)=\hbar^2k^2/2m$, with $m$ the mass at the band edge and $E_g$ the gap. Differentiation gives $E_0'=(\hbar^2k/m)/(1+2E_0/E_g)$, so (18) multiplies the difference by

$$1+\frac{2E_0}{E_g}=\sqrt{1+\frac{4}{E_g}\frac{\hbar^2k_F^2}{2m}}. \tag{20}$$

The equality follows by squaring the left side and using the band equation. In the example $\hbar^2k_F^2/2m$ is 0.1197 eV, and with $E_g=3.4$ eV the factor is 1.068, an increase of 6.8%. This counts the in-plane motion only. Confinement adds a kinetic energy across the layer, about 0.08 eV in the self-consistent well described under "Other subbands", and with it the increase is about 12%.

**Temperature.** At 300 K the thermal energy is 0.0259 eV, whereas the spin splitting $2\alpha K$ is $9.5\times10^{-4}$ eV. The population difference nevertheless survives. Let $f$ be the Fermi function. For weak coupling, $f(E_-)-f(E_+)\approx 2\alpha k\,(-f'(E_0))$, and with $dk=m\,dE/k$ the difference in atomic units is

$$\int_0^\infty\frac{k\,dk}{2\pi}\,2\alpha k\,(-f')=\frac{q}{\pi}\int_0^\infty k(E)\,(-f'(E))\,dE. \tag{21}$$

The Fermi radius is merely replaced by a thermal average of $k(E)=\sqrt{2mE}$. The Sommerfeld expansion adds $(\pi^2/6)(k_BT)^2k''(E_F)$ to $k(E_F)$, where $k''=-k/4E^2$. The chemical potential stays at $E_F$ up to terms of order $e^{-E_F/k_BT}$, because the total density of states is constant in this limit. The relative change is therefore

$$-\frac{\pi^2}{24}\left(\frac{k_BT}{E_F}\right)^2 \tag{22}$$

to leading order. With $E_F=0.1197$ eV it is $-1.9\%$ at 300 K. Numerical integration at fixed $n$ gives $-2.45\%$; the expansion parameter, 0.22, is not very small.

**Scattering.** A finite lifetime $\tau$ blurs the Fermi circles by an energy of order $\hbar/\tau$. Taking $\tau=m\mu/e$ from the mobility $\mu$ gives $3.9\times10^{-3}$ eV for a rough room-temperature value of $1500\ \mathrm{cm^2/(V\,s)}$. This is four times the splitting, so the two circles are not separately resolved. For a rough low-temperature value of $20\,000\ \mathrm{cm^2/(V\,s)}$ the broadening is $2.9\times10^{-4}$ eV, about a third of the splitting. The mobility gives little weight to small-angle scattering, which also blurs the circles, so the true broadening can be larger. The effect of scattering on the difference itself is not calculated here.

**Other subbands.** By Gauss's law the field at the interface is $en/\varepsilon$ if the field vanishes deep in the GaN. With a relative permittivity of 9.5 it is 1.90 MV/cm, or 0.58 of a rough breakdown field of 3.3 MV/cm. Averaged over the electron charge, the field is half the interface value. A triangular well with this mean field, a hard wall and the same mass across the layer places the second subband 0.210 eV above the first. Since $E_F$ is 0.1197 eV, this well would leave the second subband empty at zero temperature and put about 0.6% of the electrons there at 300 K.

These two results cannot be trusted, because the triangular well is too steep for the upper subbands. The real field weakens with depth, so the well flattens where their wavefunctions extend. Solving the Schrödinger and Poisson equations together, with the same wall, mass and permittivity but without exchange and correlation, lowers the spacing to about 0.10 eV at 10 K and 0.12 eV at 300 K. The second subband then holds about 9% of the electrons even at 10 K, and all upper subbands together hold about 14% at 300 K. A fixed depletion charge equal to 5% of the electron density reduces the low-temperature share to about 4%. The shares are also sensitive to what this model leaves out. Local-density exchange and correlation lower them to about 6% at 10 K and 12% at 300 K. Combined with the depletion charge and a finite barrier of 0.5 eV, they leave about 1% at 10 K.

The one-subband example is therefore an approximation. In (12), $n$ should be the density of the first subband alone; if that is 9% smaller, its spin-branch difference falls by 4 to 5% at fixed $\alpha$. At 300 K, with the thermal average included, it falls by about 10%. An occupied upper subband has a spin-branch difference of its own. If $\alpha$ were the same in all subbands, the sum over them at 10 K would be about 25% above the one-subband value. The population of a second subband can be much larger than the spin-branch difference and must not be mistaken for spin splitting.

**Interactions.** The parameter $r_s$ is the radius $1/\sqrt{\pi n}$ of a circle with the mean area per electron, in units of the effective Bohr radius. Here it is 0.71. This is not small enough to dismiss interactions, and their effect on the splitting is not included.

Among the corrections calculated here, the cubic term is the largest. With the uncertainty of $\alpha$ itself, which enters the difference proportionally, it makes $4\times10^{10}\ \mathrm{cm^{-2}}$ an estimate of size for a real channel of this kind. The model also assumes equilibrium and a given $\alpha$. In a device, the gate voltage changes the field as well as $n$, and $\alpha$ may change with it; the $\sqrt n$ growth found above holds for fixed $\alpha$. The numerical output below lists the values used, except for the results that rest on the self-consistent Schrödinger–Poisson well; its subband values are those of the triangular well.

## Table of computed values

```
STRONG-COUPLING TEST (atomic units)
mass, alpha: 1.0, 0.7
Fermi energy above threshold: 0.30
counted lower, upper density: 0.24205, 0.00942
counted difference: 0.23263
difference from formula: 0.23263
threshold density, counted: 0.15597
threshold density, q^2/pi: 0.15597
Fermi energy below threshold: -0.15
counted difference there: 0.09713
formula there (not valid): 0.07727
DEVICE EXAMPLE, inputs (rough values)
effective mass: 0.20 electron masses
total density n: 0.10 nm^-2
Rashba coefficient alpha: 6.0e-04 eV nm
DEVICE EXAMPLE, results
hbar^2/m: 0.38100 eV nm^2
q = m alpha/hbar^2: 1.5748e-03 nm^-1
mean Fermi radius K: 0.79266 nm^-1
Fermi radius, lower branch: 0.79424 nm^-1
Fermi radius, upper branch: 0.79109 nm^-1
Fermi energy: 0.11969 eV
density, lower branch: 0.050199 nm^-2
density, upper branch: 0.049801 nm^-2
density difference, formula: 3.9734e-04 nm^-2
difference, numerical: 3.9734e-04 nm^-2
density difference: 3.973e+10 cm^-2
difference / total: 0.397 %
threshold density: 7.894e-07 nm^-2
NEGLECTED EFFECTS (rough inputs)
cubic coefficient gamma: 3.0e-04 eV nm^3
change by cubic term: -31.4 %
band gap: 3.4 eV
change by nonparabolicity: 6.8 %
temperature of use: 300 K
thermal energy: 0.02585 eV
change by temperature: -2.45 %
spin splitting 2 alpha K: 9.512e-04 eV
mobility, warm: 1500 cm^2/(V s)
broadening, warm: 3.859e-03 eV
mobility, cold: 20000 cm^2/(V s)
broadening, cold: 2.894e-04 eV
relative permittivity: 9.5
interface field: 1.90 MV/cm
breakdown field: 3.3 MV/cm
interface / breakdown field: 0.58
subband spacing: 0.210 eV
second-subband density, warm: 6.23e-04 nm^-2
second-subband share, warm: 0.62 %
interaction parameter r_s: 0.71
```
